\section*{Planar Hall response of a Weyl semimetal in a rotating field}

\section{The exercise}

A flat bar of a Weyl semimetal carries a uniform current density $\mathbf J=J\hat{\mathbf x}$. No current can leave through its sides or faces, so $J_y=J_z=0$. A uniform magnetic field lies in the plane of the bar,
\[
\mathbf B=B\hat{\mathbf b},\qquad \hat{\mathbf b}=(\cos\theta,\sin\theta,0),
\]
with $\theta$ counted from $x$ towards $y$. The transverse resistivity is $\rho_{yx}=E_y/J_x$.

The material has $N_p$ pairs of isotropic, untilted Weyl nodes with Hamiltonians $H=\chi v\,\boldsymbol\sigma\cdot\boldsymbol\Pi$. Here $\chi=\pm1$ is the chirality, $\boldsymbol\Pi=\mathbf p+e\mathbf A$, and the carrier charge is $-e$. The Fermi energy $\mu>0$ is measured from the nodes. The node separations are assumed to give no net anomalous Hall conductivity, as in a crystal with time-reversal symmetry at zero field. Scattering inside a node relaxes momentum in a time $\tau$. A deviation of a node's electron density from equilibrium decays in a time $\tau_v\gg\tau$. Assume $k_BT\ll\mu$, linear response, and a weak field in the sense
\begin{equation}
b\equiv\frac{e\hbar v^2B}{\mu^2}\ll1 .
\end{equation}

\begin{enumerate}
\item[(a)] At what rate does $\mathbf E\cdot\mathbf B$ change the electron density of one node?
\item[(b)] What extra conductivity follows in the steady state, and in which direction does its current flow?
\item[(c)] Find $\rho_{xx}$ and $\rho_{yx}$ as functions of $\theta$. What happens to them when $\mathbf B$ is reversed?
\item[(d)] Evaluate the signal for $N_p=2$, $v=3\times10^5$ m/s, $\mu=40$ meV, $\tau=0.1$ ps, $\tau_v=4$ ps, $B=2$ T and $T=10$ K, and judge the approximations.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item[(a)] Square the part of $H$ that contains the momentum across $\mathbf B$. One Landau level has no partner. Count how many occupied states the electric force carries through the Fermi energy.
\item[(b)] Turn the density deviation into a shift of the node's chemical potential. Then ask which Landau level carries a net current when that shift is present.
\item[(c)] Add the ordinary drift current, including its Lorentz force. The current is given and the electric field is unknown, so resolve $\mathbf J$ along and across $\hat{\mathbf b}$ before projecting on $x$ and $y$.
\item[(d)] Express the ratio of the extra conductivity to the Drude conductivity through $b$ and $\tau_v/\tau$.
\end{enumerate}

\section{Solution}

\subsection*{(a) Pumping by the unpaired Landau level}

Let axis 3 point along $\mathbf B$ and let $k$ be the wavevector along it. Since $[\Pi_1,\Pi_2]=-i\hbar eB$ and $\sigma_1\sigma_2=i\sigma_3$,
\begin{equation}
(\sigma_1\Pi_1+\sigma_2\Pi_2)^2=\Pi_1^2+\Pi_2^2+i\sigma_3[\Pi_1,\Pi_2]
=\Pi_1^2+\Pi_2^2+\hbar eB\,\sigma_3 .
\end{equation}
The orbital part has eigenvalues $(2N+1)\hbar eB$ with $N=0,1,\dots$. The sum is therefore $2n\hbar eB$, where $n=N+1$ for $\sigma_3=+1$ and $n=N$ for $\sigma_3=-1$. The value $n=0$ occurs for $\sigma_3=-1$ alone.

The transverse part anticommutes with $\sigma_3$, so the cross terms vanish in $H^2$. For $n\ge1$ the two spin states form a block in which $H$ has zero trace, and both signs of the energy occur:
\begin{equation}
E_{n}=\pm v\sqrt{2n\hbar eB+\hbar^2k^2}\quad(n\ge1),\qquad E_0=-\chi\hbar vk .
\end{equation}
For $n=0$ the transverse operator annihilates the state, which leaves $H=\chi v\hbar k\sigma_3$ with $\sigma_3=-1$.

Each level holds $eB/h$ states per unit area and $dk/2\pi$ per unit length. The force gives $\dot k=-eE_\parallel/\hbar$, where $E_\parallel=\mathbf E\cdot\hat{\mathbf b}$. At a Fermi point this moves electrons upward through the Fermi energy at the rate $\operatorname{sgn}(dE/dk)\,\dot k/2\pi$. A level with $n\ge1$ is even in $k$, so its two Fermi points cancel. The level $n=0$ has one Fermi point, of slope sign $-\chi$. Hence
\begin{equation}
\frac{dn_\chi}{dt}=\frac{eB}{h}\,(-\chi)\,\frac{1}{2\pi}\left(-\frac{eE_\parallel}{\hbar}\right)
=\chi C\,\mathbf E\cdot\mathbf B,\qquad C=\frac{e^2}{h^2}.
\end{equation}
Nodes of opposite chirality gain and lose equally, so the total charge is conserved.

The cancellation was tested on a spectrum found by finite differences. With lengths in $\ell=\sqrt{\hbar/eB}$, energies in $\hbar v/\ell$ and velocities in $v$, the sum over levels of $\int dk\,v_k(-\partial f/\partial E)$ should equal $-\chi$. At thermal energy 0.25 it came out as $-1.00000$ for $\chi=+1$ and $+1.00000$ for $\chi=-1$. This held both at Fermi energy 0.5, below the first excited level, and at 2.0, above it.

\subsection*{(b) The anomaly current}

In the steady state pumping balances decay, $\chi C\,\mathbf E\cdot\mathbf B=\delta n_\chi/\tau_v$. Because $\tau\ll\tau_v$, each node settles into a Fermi distribution with its own chemical potential, shifted by $\delta\mu_\chi=\delta n_\chi/g$. For $b\ll1$, and provided temperature or scattering smears the Landau levels over their spacing $b\mu$, the density of states $g$ per node may be taken from the Fermi sphere without a field. With $k_F=\mu/\hbar v$ and node density $k_F^3/6\pi^2$,
\begin{equation}
g=\frac{d}{d\mu}\frac{\mu^3}{6\pi^2\hbar^3v^3}=\frac{\mu^2}{2\pi^2\hbar^3v^3},
\qquad
\delta\mu_\chi=\chi\,\frac{C\tau_v}{g}\,\mathbf E\cdot\mathbf B .
\end{equation}

Now find the current carried by this shift. Along the field, a Fermi point contributes a particle flow $\operatorname{sgn}(dE/dk)\,\delta\mu_\chi/h$ per state of the level. The levels $n\ge1$ cancel again, and the slope sign $-\chi$ of the level $n=0$ remains:
\begin{equation}
\mathbf J_\chi=-e\,\frac{eB}{h}\,(-\chi)\,\frac{\delta\mu_\chi}{h}\,\hat{\mathbf b}
=\chi C\,\delta\mu_\chi\,\mathbf B .
\end{equation}
Chirality enters once in the pumping and once in the current. Since $\chi^2=1$, all $2N_p$ nodes add:
\begin{equation}
\mathbf J_a=\frac{2N_pC^2\tau_v}{g}\,\mathbf B(\mathbf B\cdot\mathbf E)
=\Delta\sigma\,\hat{\mathbf b}(\hat{\mathbf b}\cdot\mathbf E).
\end{equation}
Inserting $C=e^2/(4\pi^2\hbar^2)$ and $g$,
\begin{equation}
\Delta\sigma=2N_p\,\frac{e^4}{16\pi^4\hbar^4}\,\frac{2\pi^2\hbar^3v^3}{\mu^2}\,\tau_vB^2
=N_p\,\frac{e^4v^3\tau_vB^2}{4\pi^2\hbar\mu^2}.
\end{equation}
The extra current flows along $\mathbf B$, whatever the direction of $\mathbf E$. This is the origin of a transverse response.

\subsection*{(c) From conductivity to resistivity}

The remaining current $\mathbf j$ comes from a displacement $\delta\mathbf k$ of each Fermi sphere. Averaging the velocity over a displaced sphere gives the particle flow $gv^2\hbar\,\delta\mathbf k/3$ per node. The node density is $g\mu/3$, so the drift velocity is $\mathbf u=v^2\hbar\,\delta\mathbf k/\mu$.

On the Fermi surface $\mathbf v=v^2\hbar\mathbf k/\mu$. The magnetic force then turns the whole sphere rigidly, and the displacement with it. The balance of forces is
\begin{equation}
\frac{\hbar\,\delta\mathbf k}{\tau}=-e(\mathbf E+\mathbf u\times\mathbf B)
\quad\Rightarrow\quad
\mathbf u=-\kappa(\mathbf E+\mathbf u\times\mathbf B),\qquad \kappa=\frac{ev^2\tau}{\mu},
\end{equation}
where $\kappa$ is the mobility. With total density $n=2N_pg\mu/3$ and $\mathbf j=-ne\mathbf u$,
\begin{equation}
\mathbf j=\sigma_D\mathbf E-\kappa\,\mathbf j\times\mathbf B,\qquad
\sigma_D=ne\kappa=\tfrac23N_pe^2gv^2\tau .
\end{equation}

The total current is $\mathbf J=\mathbf j+\mathbf J_a$. Since $\mathbf J_a$ is parallel to $\mathbf B$, we have $\mathbf j\times\mathbf B=\mathbf J\times\mathbf B$, and
\begin{equation}
\mathbf J=\sigma_D\mathbf E+\Delta\sigma\,\hat{\mathbf b}(\hat{\mathbf b}\cdot\mathbf E)-\kappa\,\mathbf J\times\mathbf B .
\end{equation}
Along $\hat{\mathbf b}$ the last term vanishes, so $J_\parallel=(\sigma_D+\Delta\sigma)E_\parallel$. Across $\hat{\mathbf b}$ the anomaly term vanishes, so $\sigma_D\mathbf E_\perp=\mathbf J_\perp+\kappa\,\mathbf J\times\mathbf B$. Define
\begin{equation}
\rho_\perp=\frac1{\sigma_D},\qquad \rho_\parallel=\frac1{\sigma_D+\Delta\sigma}.
\end{equation}
Adding the two parts and using $\mathbf J_\perp=\mathbf J-\hat{\mathbf b}(\hat{\mathbf b}\cdot\mathbf J)$,
\begin{equation}
\mathbf E=\rho_\perp\mathbf J+(\rho_\parallel-\rho_\perp)\hat{\mathbf b}(\hat{\mathbf b}\cdot\mathbf J)
+\rho_\perp\kappa\,\mathbf J\times\mathbf B .
\label{eq:E}
\end{equation}

For the bar, $\hat{\mathbf b}\cdot\mathbf J=J\cos\theta$ and $\mathbf J\times\mathbf B=JB\sin\theta\,\hat{\mathbf z}$. The Lorentz force therefore produces a voltage through the thickness and none in the plane. The in-plane components are
\begin{align}
\rho_{xx}&=\rho_\perp-(\rho_\perp-\rho_\parallel)\cos^2\theta,\\
\rho_{yx}&=-(\rho_\perp-\rho_\parallel)\sin\theta\cos\theta
=-\tfrac12(\rho_\perp-\rho_\parallel)\sin2\theta .
\label{eq:phe}
\end{align}

Reversing the field replaces $\hat{\mathbf b}$ by $-\hat{\mathbf b}$, or $\theta$ by $\theta+\pi$. Neither component changes, because $\Delta\sigma$ depends on $B^2$ and $\hat{\mathbf b}$ enters twice. The signal vanishes for $\mathbf B$ along or across the current. In those two cases the extra current or its absence is symmetric about $x$, and no transverse field is needed to keep $J_y=0$. At $45^\circ$ the anomaly current has a positive $y$ component, and a negative $E_y$ drives the compensating current.

These statements need the assumed absence of an anomalous Hall term. In a magnetic Weyl semimetal a pair of nodes separated by $\Delta k$ contributes $e^2\Delta k/(2\pi h)$, about 110 S/cm for $\Delta k=1.8$ nm$^{-1}$, which is comparable to $\sigma_D$ in the example below. If that term does not reverse with $\mathbf B$, a separation normal to the bar adds an even $\rho_{yx}$ that survives at $\theta=0$, and a separation in the plane combines with the Lorentz force to give a part odd in $\mathbf B$.

The amplitude is
\begin{equation}
\frac{\rho_\perp-\rho_\parallel}{2}=\frac{\Delta\sigma}{2\sigma_D(\sigma_D+\Delta\sigma)},
\end{equation}
which grows as $B^2$ while $\Delta\sigma\ll\sigma_D$ and more slowly afterwards.

\subsection*{(d) Numbers and limits}

Substituting $g$ into $\sigma_D$ gives $\sigma_D=N_pe^2\mu^2\tau/(3\pi^2\hbar^3v)$, and therefore
\begin{equation}
\frac{\Delta\sigma}{\sigma_D}
=\frac{e^4v^3\tau_vB^2}{4\pi^2\hbar\mu^2}\,\frac{3\pi^2\hbar^3v}{e^2\mu^2\tau}
=\frac34\,\frac{\tau_v}{\tau}\,b^2 .
\end{equation}
For the given values $b=0.0741$, so the ratio is $0.75\times40\times0.00548=0.164$. The mobility is 2250 cm$^2$/Vs and the density $5.6\times10^{17}$ cm$^{-3}$. They give $\sigma_D=202$ S/cm and $\Delta\sigma=33.3$ S/cm, hence $\rho_\perp=4.94$ and $\rho_\parallel=4.24$ m$\Omega\,$cm.

\begin{center}
\begin{tabular}{ccc}
$\theta$ & $\rho_{xx}$ (m$\Omega\,$cm) & $\rho_{yx}$ (m$\Omega\,$cm)\\
$0^\circ$ & 4.24 & 0\\
$30^\circ$ & 4.42 & $-0.302$\\
$45^\circ$ & 4.59 & $-0.349$\\
$90^\circ$ & 4.94 & 0\\
$135^\circ$ & 4.59 & $+0.349$
\end{tabular}
\end{center}

For thickness $t=100$ $\mu$m and current $I=1$ mA, the transverse voltage at $45^\circ$ has the size $|\rho_{yx}|I/t=(3.49\times10^{-6}\ \Omega\,\mathrm m)(10^{-3}\ \mathrm A)/(10^{-4}\ \mathrm m)=35$ $\mu$V. The width cancels.

The amplitude is 0.0251, 0.0976 and 0.349 m$\Omega\,$cm at 0.5, 1 and 2 T. Doubling the field multiplies it by 3.9 and then by 3.6 instead of 4, which is the growth of $\Delta\sigma$ in the denominator.

\paragraph{Terms of order $b^2$.} Berry curvature and the orbital magnetic moment also alter transport inside a node. These changes are of order $b^2\sigma_D$ without the factor $\tau_v/\tau$, which is why slow internode relaxation is essential. A kinetic calculation with first-order wave-packet dynamics shifts $\sigma_\parallel$ by $-0.3\%$ of $\sigma_D$ and $\rho_\perp$ by $-0.2\%$. The planar amplitude becomes 0.97 of the simple result. That theory fixes the order of these terms but not their complete coefficient. The figures also depend on the collision term: they are for isotropic scattering, and weighting the scattering by the overlap of the spinors changes the shift of $\sigma_\parallel$ to $-0.6\%$ and the factor to 0.96.

\paragraph{Landau quantization and temperature.} The quantum limit, where $\mu$ meets the first excited level, lies at 13.5 T if $\mu$ is held fixed, and at 16.4 T if the carrier density is held fixed instead. At 2 T, $\kappa B=0.45$. If the lifetime that broadens the levels equals $\tau$, oscillations are damped by $e^{-\pi/\kappa B}\approx10^{-3}$. The thermal correction to $g$, $(\pi^2/3)(k_BT/\mu)^2$, is 0.15\%. Small $b$ alone would not remove the oscillations: with sharp levels near 2 T, $g$ oscillates by less than 2\% at 10 K but by tens of per cent at 1 K. The broadening has a price. The kinetic treatment needs $k_Fv\tau=\mu\tau/\hbar\gg1$, and this number is only 6 here ($\hbar/\tau=6.6$ meV), so corrections to $\sigma_D$ from this source need not be smaller than the terms of order $b^2$.

\paragraph{Linear response and size.} For a bar 1 mm wide, the node imbalance, meaning the shift $|\delta\mu_\chi|$ of a single node, at $\theta=0$ is 19 neV, against $k_BT=0.86$ meV. The internode diffusion length $v\sqrt{\tau\tau_v/3}$ is 110 nm, far below the thickness, so relaxation at the faces can disturb the node imbalance only in a thin layer. The uniform current is a separate assumption: it holds only away from the current contacts, at distances of about the bar's width or more.

\paragraph{The real case.} The parameters have magnitudes suggested by lightly doped Na$_3$Bi, whose two Dirac points are counted here as two Weyl pairs, but they illustrate the model and do not predict the signal of that crystal. The least certain is $\tau_v$, to which the weak-field amplitude is proportional. Mixing of the two chiralities by a field off the crystal axis is assumed to be contained in it. A Zeeman energy with an assumed $g$-factor of 20 is 2.3 meV, small beside $\mu$. The model also assumes that the cones stay linear, untilted and separate up to $\mu$. In Na$_3$Bi this fails at 40 meV. Two untilted cones at $\pm k_0$ on the $c$ axis, joined by a band parabolic in $k$, merge at $\hbar v_ck_0/2$ above the nodes. With the rough values $v_c=1.1\times10^5$ m/s and $k_0=0.9$ nm$^{-1}$ this is about 33 meV. The estimate is crude, because the cones of the crystal are tilted along $c$: in a published $\mathbf k\cdot\mathbf p$ fit to the calculated bands the tilt is strong and the conduction cones merge already at about 15 meV. A quantitative treatment of that crystal needs its actual bands. A small enough $\mu$ avoids the merging, but it removes neither the anisotropy nor a tilt, it raises $b\propto1/\mu^2$, and it lowers $\mu\tau/\hbar$: at 20 meV and 2 T, $b$ is already 0.30, and $\mu\tau/\hbar$ is 3 at the same $\tau$. Isotropy is broken in the crystal as well. The velocity reported along the $c$ axis is smaller than that across it, although part of this difference may come from the tilt, which makes the velocity along $c$ differ on the two sides of a node.

Take a velocity ratio of 4 with the slow axis normal to the bar, and hold $\mu$, $\tau$, $\tau_v$ and the geometric-mean velocity fixed. The density of states $g$ depends only on the product of the three velocities, and $C$ contains no velocity. Then $g$ and $\Delta\sigma\propto C^2\tau_vB^2/g$ are unchanged, but $\sigma_D$, which contains the square of the in-plane velocity, grows by $4^{2/3}\approx2.5$, and the amplitude falls from 0.349 to 0.060 m$\Omega\,$cm. If $\sigma_D$ is held fixed instead, by a shorter $\tau$, the amplitude stays at 0.349 m$\Omega\,$cm. A prediction should therefore start from the measured resistivity rather than from an assumed $\tau$.

\section{Two variations}

\subsection*{Variation 1: the field leaves the plane}

\emph{The field is tilted out of the plane by an angle $\delta$. How can the planar signal be separated from the ordinary Hall signal?}

Now $\hat{\mathbf b}=(\cos\delta\cos\theta,\cos\delta\sin\theta,\sin\delta)$, and the $y$ component of $\hat{\mathbf x}\times\hat{\mathbf b}$ is $-\sin\delta$. Equation~\eqref{eq:E} gives
\begin{equation}
\rho_{yx}=-\tfrac12(\rho_\perp-\rho_\parallel)\cos^2\delta\,\sin2\theta-\rho_\perp\kappa B\sin\delta .
\end{equation}
Under $\mathbf B\to-\mathbf B$ the first term is unchanged and the second changes sign. If the voltage contacts lie exactly opposite each other, half the sum of the readings at $\pm\mathbf B$ is the planar part, and half the difference is the ordinary part.

For $\delta=1^\circ$ and $\theta=45^\circ$ in the example, the ordinary part is $-4.94\times0.45\times\sin1^\circ=-0.039$ m$\Omega\,$cm. That is 11\% of the planar part, $-0.349$ m$\Omega\,$cm. A small misalignment of the field thus matters in a single reading and drops out of the average.

Misplaced contacts do not drop out, because they pick up a part of $\rho_{xx}$, which is also even in $\mathbf B$. An offset of 10 $\mu$m along a bar 1 mm wide adds $4.59\times0.01=0.046$ m$\Omega\,$cm at $45^\circ$, or 13\% of the planar part. To remove it, take the averages over $\pm\mathbf B$ at $\theta$ and at $-\theta$ and halve their difference: $\rho_{xx}$ is even in $\theta$, while the planar part is odd.

\subsection*{Variation 2: the same angles without Weyl nodes}

\emph{Does a $\sin2\theta$ signal that is even in $\mathbf B$ establish the chiral anomaly?}

Consider any conductor that is isotropic before the field is applied. Its linear resistivity tensor can be built from $\delta_{ij}$, $b_ib_j$ and $\epsilon_{ijk}b_k$, with coefficients that depend on $|\mathbf B|$. The first two terms are fixed by the resistivities along and across the field:
\begin{equation}
\rho_{ij}=\rho_\perp\delta_{ij}+(\rho_\parallel-\rho_\perp)b_ib_j+\rho_H\epsilon_{ijk}b_k .
\end{equation}
For in-plane $\mathbf B$ and $i,j\in\{x,y\}$ the last term vanishes, because it needs $b_z$. What remains is equation~\eqref{eq:phe}, whatever makes $\rho_\parallel$ differ from $\rho_\perp$. The planar signal is also symmetric, $\rho_{xy}=\rho_{yx}$, whereas the ordinary Hall term is antisymmetric.

The angular law and the evenness therefore follow from isotropy and are no test of the anomaly. They do not prove isotropy either. To order $B^2$, a cubic crystal with the current along a cube edge and the field in a cube face obeys the same law, but its amplitude is not fixed by $\rho_\perp-\rho_\parallel$. In an isotropic conductor the sign says a little more. The anomaly lowers $\rho_\parallel$, which makes $\rho_{yx}$ negative at $45^\circ$ in the present convention. A positive value there means $\rho_\parallel>\rho_\perp$, so some other mechanism outweighs the anomaly. A negative value is consistent with the anomaly but still needs independent evidence. The dependence on $\mu$ alone is not enough: at fixed $\tau$ and $\tau_v$, the intranode terms of order $b^2\sigma_D$ vary as $\mu^{-2}$, just as $\Delta\sigma$ does. In a crystal, even a cubic one, or with tilted nodes, further tensors are allowed and the simple angular law can fail. For example, if the current lies in a cube face but along neither an edge nor a diagonal, $\rho_{yx}$ need not vanish when $\mathbf B$ is parallel to the current.

The main values used above are collected in the numerical output that follows.

\section*{Calculated quantities}
\begin{verbatim}
Inputs (rough values, regime of lightly doped Na3Bi)
Weyl pairs: 2
velocity: 3e+05 m/s
Fermi energy: 40 meV
intranode time: 0.1 ps
internode time: 4 ps
field: 2 T
temperature: 10 K
Tests in dimensionless units
net velocity, chi=+1, level 0.5: -1.00000
net velocity, chi=+1, level 2.0: -1.00000
net velocity, chi=-1, level 0.5: 1.00000
net velocity, chi=-1, level 2.0: 1.00000
Landau DOS / smooth DOS: 1.0017
kinetic deviation ratio, b doubled: 3.994
largest other harmonic / second: 2.4e-16
Results
Fermi wavevector: 0.2026 1/nm
carrier density: 5.615e+17 cm^-3
DOS per node: 1.053e+19 1/(eV cm^3)
mobility: 2250 cm2/Vs
Drude conductivity: 202.4 S/cm
anomaly conductivity: 33.29 S/cm
anomaly / Drude: 0.1645
rho_perp: 4.941 mOhm cm
rho_par: 4.243 mOhm cm
theta 0 deg: rho_xx 4.2427, rho_yx 0.0000 mOhm cm
theta 30 deg: rho_xx 4.4172, rho_yx -0.3022 mOhm cm
theta 45 deg: rho_xx 4.5916, rho_yx -0.3490 mOhm cm
theta 90 deg: rho_xx 4.9406, rho_yx -0.0000 mOhm cm
theta 135 deg: rho_xx 4.5916, rho_yx 0.3490 mOhm cm
amplitude at 0.5 T: 0.02514 mOhm cm
amplitude at 1.0 T: 0.09758 mOhm cm
amplitude at 2.0 T: 0.349 mOhm cm
bar thickness: 100 um
bar width: 1 mm
bar current: 1 mA
planar Hall voltage size, 45 deg: 34.9 uV
Neglected effects
b: 0.07405
b squared: 0.005483
kinetic shift of sigma_par / sigma_D: -0.00294
kinetic shift of rho_perp / rho_D: -0.0022
amplitude, kinetic / simple: 0.969
velocity anisotropy tried: 4
its amplitude, same tau: 0.06008 mOhm cm
thermal DOS correction: 0.0015
first Landau energy: 15.39 meV
quantum-limit field: 13.5 T
mobility times field: 0.45
Landau oscillation damping: 0.00093
Zeeman energy for assumed g=20: 2.32 meV
1 deg tilt, odd rho_yx: -0.0388 mOhm cm
1 deg tilt, even rho_yx: -0.3488 mOhm cm
internode diffusion length: 109.5 nm
node imbalance: 18.85 neV
thermal energy: 0.8617 meV
\end{verbatim}
